# The smallest twist angle for integers (1, 2) in triangular bilayers: verification in Python

```python
"""Commensurate twist of two identical triangular lattices, integers (1, 2).

Result under test: with basis vectors a1, a2 of length a at 60 degrees, the
smallest nontrivial rotation between lattice vectors of the length of
a1 + 2 a2 is theta = arccos(13/14), about 21.8 degrees. The common lattice
has constant sqrt(7) a and a cell of 7 primitive cells per layer.
Symbols: m, n integers; delta twist error; eps relative isotropic strain;
s shortest relative shift that reproduces the pattern up to a translation.
Lengths are in nm. The lattice constant is a rough value for graphene.
"""
import numpy as np

a = 0.246
basis = a * np.array([[1.0, 0.5], [0.0, np.sqrt(3) / 2]])  # columns a1, a2


def rotation(angle):
    c, s = np.cos(angle), np.sin(angle)
    return np.array([[c, -s], [s, c]])


def direction(vector):
    return np.degrees(np.arctan2(vector[1], vector[0]))


def formula_angle(m, n):
    cosine = (m*m + 4*m*n + n*n) / (2 * (m*m + m*n + n*n))
    return np.degrees(np.arccos(cosine))


def integer_grid(low, high):
    r = np.arange(low, high)
    return np.array([(i, j) for i in r for j in r]).T


# Angle formula against directions of Cartesian vectors
for m in range(1, 8):
    for n in range(m + 1, 9):
        measured = direction(basis @ [m, n]) - direction(basis @ [n, m])
        assert abs(measured - formula_angle(m, n)) < 1e-9

v = basis @ [1, 2]
v_swapped = basis @ [2, 1]
theta_deg = formula_angle(1, 2)
theta = np.radians(theta_deg)
length = np.linalg.norm(v)
assert abs(length - np.sqrt(7) * a) < 1e-12
assert abs(np.cos(np.radians(direction(v) - direction(v_swapped)))
           - 13 / 14) < 1e-12
assert np.allclose(rotation(theta) @ v_swapped, v, atol=1e-12)

# All rotations between lattice vectors of this length
points = basis @ integer_grid(-5, 6)
shell = points[:, np.abs(np.linalg.norm(points, axis=0) - length) < 1e-9]
turns = set()
for p in shell.T:
    for q in shell.T:
        turn = abs((direction(p) - direction(q) + 180) % 360 - 180)
        if abs(turn - 60 * round(turn / 60)) > 1e-6 and turn < 60:
            turns.add(round(turn, 8))
turns = sorted(turns)
assert shell.shape[1] == 12 and len(turns) == 2
assert abs(turns[0] - theta_deg) < 1e-7
assert abs(turns[1] - (60 - theta_deg)) < 1e-7

# The same integers in a basis with a 120 degree angle
basis_120 = a * np.array([[1.0, -0.5], [0.0, np.sqrt(3) / 2]])
angle_120 = direction(basis_120 @ [1, 2]) - direction(basis_120 @ [2, 1])
assert abs(angle_120 - 60) < 1e-9


# Direct count of layer-1 sites that are also layer-2 sites
def common_sites(angle, block=14):
    sites = basis @ integer_grid(0, block)
    coords = np.linalg.solve(rotation(angle) @ basis, sites)
    return int(np.sum(np.all(np.abs(coords - np.rint(coords)) < 1e-9,
                             axis=0)))


block_sites = 14 * 14
n_common = common_sites(theta)
delta_deg = 0.1
delta = np.radians(delta_deg)
n_common_detuned = common_sites(theta + delta)
assert n_common * 7 == block_sites
assert n_common_detuned == 1  # only the rotation centre remains

# Direct count of sites and honeycomb atoms in the supercell
supercell = np.column_stack([v, rotation(np.pi / 3) @ v])
layer1 = basis @ integer_grid(-12, 13)
layer2 = rotation(theta) @ layer1
origin = np.array([0.0131, 0.0077])  # keeps sites off the cell edges


def inside(sites):
    frac = np.linalg.solve(supercell, sites + origin[:, None])
    return np.all((frac >= 0) & (frac < 1), axis=0)


cells_per_layer = int(inside(layer1).sum())
assert cells_per_layer == 7 and int(inside(layer2).sum()) == 7
second_atom = (basis @ [1 / 3, 1 / 3])[:, None]
atoms = sum(int(inside(layer).sum()) for layer in
            (layer1, layer1 + second_atom, layer2,
             layer2 + rotation(theta) @ second_atom))
assert atoms == 28

# Shortest relative shift that reproduces the pattern
near1 = basis @ integer_grid(-6, 7)
near2 = rotation(theta) @ near1
shifts = (near1[:, :, None] - near2[:, None, :]).reshape(2, -1)
sizes = np.linalg.norm(shifts, axis=0)
sizes[sizes < 1e-9] = np.inf
s_vector = shifts[:, np.argmin(sizes)]
s = np.linalg.norm(s_vector)
assert abs(s - a / np.sqrt(7)) < 1e-10


def pair_sum(shift):
    """Short-range interlayer pair sum over one supercell."""
    r1 = layer1[:, inside(layer1)]
    gap = r1[:, :, None] - (layer2 + shift[:, None])[:, None, :]
    return np.exp(-np.sum(gap**2, axis=0) / (2 * (0.1 * a)**2)).sum()


assert abs(pair_sum(s_vector) - pair_sum(0 * s_vector)) < 1e-9
assert abs(pair_sum(s_vector / 2) - pair_sum(0 * s_vector)) > 0.1

# Twist error and relative strain: explicit mismatch of common vectors
eps = 1e-3


def slip(deformation):
    """Mismatch over one supercell vector; distance to slip by s."""
    one = np.linalg.norm(deformation @ v - v)
    count = 1
    while np.linalg.norm(deformation @ (count * v) - count * v) < s:
        count += 1
    return one, count * length


twist_slip, twist_reach = slip(rotation(delta))
strain_slip, strain_reach = slip((1 + eps) * np.eye(2))
assert abs(twist_slip - length * delta) < 1e-6 * length
assert abs(strain_slip - length * eps) < 1e-9
assert abs(twist_reach - s / delta) <= length
assert abs(strain_reach - s / eps) <= length

print(f"lattice constant a (rough, graphene): {a:.3f} nm")
print(f"squared length of v over a^2: {length**2 / a**2:.4f}")
print(f"v.v' over a^2: {v @ v_swapped / a**2:.4f}")
print(f"cos(theta): {np.cos(theta):.6f}")
print(f"direction of v: {direction(v):.3f} degrees")
print(f"direction of v': {direction(v_swapped):.3f} degrees")
print(f"twist angle theta: {theta_deg:.3f} degrees")
print(f"lattice vectors of this length: {shell.shape[1]}")
print(f"other nontrivial angle below 60: {turns[1]:.3f} degrees")
print(f"formula angle for (2, 3): {formula_angle(2, 3):.3f} degrees")
print(f"formula angle for (1, 4): {formula_angle(1, 4):.3f} degrees")
print(f"(1, 2) in a 120-degree basis: {angle_120:.3f} degrees")
print(f"supercell length: {length:.4f} nm = {10 * length:.3f} angstrom")
print(f"layer-1 sites in test block: {block_sites}")
print(f"common sites in block at theta: {n_common}")
print(f"common sites in block with twist error: {n_common_detuned}")
print(f"primitive cells per layer in supercell: {cells_per_layer}")
print(f"carbon atoms in bilayer supercell: {atoms}")
print(f"shortest pattern-repeating shift s: {s:.4f} nm")
print(f"twist error (rough): {delta_deg:.1f} degrees")
print(f"mismatch per supercell vector, twist: {twist_slip:.5f} nm")
print(f"shortest registry repeat distance s/delta: {s / delta:.1f} nm")
print(f"relative strain (rough): {100 * eps:.1f} percent")
print(f"mismatch per supercell vector, strain: {strain_slip:.5f} nm")
print(f"shortest registry repeat distance s/eps: {s / eps:.1f} nm")
print("OK")
```

It prints:

```
lattice constant a (rough, graphene): 0.246 nm
squared length of v over a^2: 7.0000
v.v' over a^2: 6.5000
cos(theta): 0.928571
direction of v: 40.893 degrees
direction of v': 19.107 degrees
twist angle theta: 21.787 degrees
lattice vectors of this length: 12
other nontrivial angle below 60: 38.213 degrees
formula angle for (2, 3): 13.174 degrees
formula angle for (1, 4): 38.213 degrees
(1, 2) in a 120-degree basis: 60.000 degrees
supercell length: 0.6509 nm = 6.509 angstrom
layer-1 sites in test block: 196
common sites in block at theta: 28
common sites in block with twist error: 1
primitive cells per layer in supercell: 7
carbon atoms in bilayer supercell: 28
shortest pattern-repeating shift s: 0.0930 nm
twist error (rough): 0.1 degrees
mismatch per supercell vector, twist: 0.00114 nm
shortest registry repeat distance s/delta: 53.3 nm
relative strain (rough): 0.1 percent
mismatch per supercell vector, strain: 0.00065 nm
shortest registry repeat distance s/eps: 93.0 nm
OK
```
